**Bias of oxide lifetime projections caused by a gate-voltage offset**

The program simulates lives that depend on the oxide voltage \(W=V-\delta\), fits them against the gate voltage \(V\), and projects them to a lower gate voltage. The bias is the true minus the projected logarithm of life; \(\gamma\), \(n\) and \(G\) are the parameters of the exponential, power and reciprocal laws. It asserts that the exponential bias vanishes for several constant offsets of both signs, and that the other two biases agree with their closed formulas. For stress at 42 and 48 V, use at 20 V and \(\delta=1.8\) V, the output shows biases of 0, 0.674 and 2.449. Further assertions cover seven-voltage fits, an immune double-exponential law, the tunnelling formulas, the field of a trapped sheet and the sampling scatter. With a computed bias-dependent surface potential, the three biases become −0.027, 0.50 and 1.88. Trapped charge of \(5\times10^{11}\) cm\(^{-2}\), present at stress but absent at use, gives the exponential law a bias of −0.835.

## Numerical check

```python
"""
Result under test: oxide lifetime depends on oxide voltage W = V - delta,
but is fitted against gate voltage V and projected to a lower gate voltage.
A constant delta leaves an exponential law unbiased; it biases a power law
and a reciprocal law, with closed formulas for the bias.
bias = ln(true life) - ln(projected life); positive: projection too short.
gamma: exponential slope (1/V); n: power exponent; G: reciprocal constant (V).
Material numbers are rough values for SiO2 on 4H-SiC.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

q, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
temperature = 423.15
kT = const.k * temperature / q                    # eV

# ---------------- model parameters ----------------
t_ox = 50e-9                                      # m
delta = 1.8                                       # V
V1, V2, Vu = 42.0, 48.0, 20.0                     # gate voltages, V
Vmid = 0.5 * (V1 + V2)
W1, W2, Wu, W0 = (v - delta for v in (V1, V2, Vu, Vmid))
gamma = 0.8                                       # 1/V
n = gamma * W0                                    # equal slopes at W0
G = gamma * W0**2
life0 = 1.0e3                                     # s, at W0
stress = np.array([V1, V2])

laws = {
    "exponential": (lambda w: w, -gamma),
    "power": (np.log, -n),
    "reciprocal": (lambda w: 1.0 / w, G),
}


def ln_life(name, w):
    g, b = laws[name]
    return np.log(life0) + b * (g(w) - g(W0))


def fit_and_project(name, gate, use, oxide_voltage):
    """Simulate lives, fit against gate voltage; return bias and slope."""
    g = laws[name][0]
    data = np.array([ln_life(name, oxide_voltage(v)) for v in gate])
    slope, intercept = np.polyfit(g(gate), data, 1)
    projected = slope * g(use) + intercept
    return ln_life(name, oxide_voltage(use)) - projected, slope


def shifted(d):
    return lambda v: v - d


# ---------------- closed formulas for the bias ----------------
def power_bias(v, d):
    a, b, c = V1 - d, V2 - d, v - d
    return n * (np.log(a / c)
                - np.log(V1 / v) * np.log(b / a) / np.log(V2 / V1))


def reciprocal_bias(v, d):
    return (G * d * (V1 - v) * (V2 - v)
            / (v * (v - d) * (V1 - d) * (V2 - d)))


result = {k: fit_and_project(k, stress, Vu, shifted(delta)) for k in laws}
for d in (-2.5, -0.5, 0.7, delta, 4.0):
    for v in (12.0, Vu, 30.0, Vmid):
        be = fit_and_project("exponential", stress, v, shifted(d))[0]
        bp = fit_and_project("power", stress, v, shifted(d))[0]
        br = fit_and_project("reciprocal", stress, v, shifted(d))[0]
        assert abs(be) < 1e-8
        assert abs(bp - power_bias(v, d)) < 1e-7
        assert abs(br - reciprocal_bias(v, d)) < 1e-7

n_apparent = n * np.log(W2 / W1) / np.log(V2 / V1)
G_apparent = G * V1 * V2 / (W1 * W2)
assert abs(-result["power"][1] - n_apparent) < 1e-7
assert abs(result["reciprocal"][1] / G_apparent - 1) < 1e-8

# Seven stress voltages, least squares: sign of bias follows sign of delta.
many = np.linspace(V1, V2, 7)
seven = {}
for d in (-delta, delta):
    for name in laws:
        b = fit_and_project(name, many, Vu, shifted(d))[0]
        if name == "exponential":
            assert abs(b) < 1e-8
        else:
            assert b * d > 0
        if d > 0:
            seven[name] = b

# Known slope, one stress voltage V1: compare acceleration in W and in V.
fixed = {}
for name in laws:
    true_gain = ln_life(name, Wu) - ln_life(name, W1)
    used_gain = ln_life(name, Vu) - ln_life(name, V1)
    fixed[name] = true_gain - used_gain
assert abs(fixed["exponential"]) < 1e-9
assert fixed["power"] > result["power"][0] > 0
assert fixed["reciprocal"] > result["reciprocal"][0] > 0

# A second family immune to the shift, but only if its slope is refitted.
laws["double"] = (lambda w: np.exp(-0.05 * w), 60.0)
double_refit = fit_and_project("double", stress, Vu, shifted(delta))[0]
double_fixed = (ln_life("double", Wu) - ln_life("double", W1)
                - ln_life("double", Vu) + ln_life("double", V1))
assert abs(double_refit) < 1e-8 and abs(double_fixed) > 0.1
del laws["double"]

# Fit in gate voltage, but use condition given as an oxide voltage of 20 V.
line = np.polyfit(stress, ln_life("exponential", stress - delta), 1)
mixed_error = np.polyval(line, Vu) - ln_life("exponential", Vu)
assert abs(mixed_error - gamma * delta) < 1e-8

# ---------------- bias-dependent surface potential ----------------
# Variational subband energy for the layer's own field; the unit of energy
# is (hbar^2/m)^(1/3) (q F)^(2/3), with F the field at the SiC surface.
subband_constant = 5 / 8 * (33 / 8) ** (2 / 3)
z = np.linspace(0, 20, 801)
dz = z[1] - z[0]
potential = z * np.exp(-z / 4)
for _ in range(150):
    energy, vec = eigh_tridiagonal(
        1 / dz**2 + potential[1:-1], np.full(len(z) - 3, -0.5 / dz**2),
        select="i", select_range=(0, 0))
    density = np.zeros_like(z)
    density[1:-1] = vec[:, 0] ** 2 / dz
    beyond = 1 - cumulative_trapezoid(density, z, initial=0)
    new = cumulative_trapezoid(beyond, z, initial=0)
    change = np.max(np.abs(new - potential))
    potential = 0.6 * potential + 0.4 * new
hartree_constant = energy[0]
assert change < 1e-6
assert 0 < subband_constant / hartree_constant - 1 < 0.10

eps_ox, eps_sic = 3.9 * eps0, 9.7 * eps0
mass_z, mass_plane, valleys = 0.33 * m0, 0.42 * m0, 3
work_function, affinity = 5.1, 3.7                # eV
dos_2d = valleys * mass_plane / (np.pi * hbar**2) * q   # 1/(eV m^2)


def surface_fermi(w):
    """Fermi level above the SiC band edge at the surface, eV."""
    displacement = eps_ox * w / t_ox
    force = q * displacement / eps_sic
    e0 = subband_constant * (hbar**2 / mass_z) ** (1/3) * force ** (2/3) / q
    filling = displacement / q / (dos_2d * kT)
    return e0 + kT * np.log(np.expm1(filling))


def oxide_full(v):
    return brentq(lambda w: w + work_function - affinity
                  + surface_fermi(w) - v, 1.0, v)


offset_use = Vu - oxide_full(Vu)
offset_stress = Vmid - oxide_full(Vmid)
full = {k: fit_and_project(k, stress, Vu, oxide_full)[0] for k in laws}
assert offset_use < delta < offset_stress
assert abs(full["exponential"]) < 0.2 * full["power"]
assert full["reciprocal"] > full["power"] > 0

# An offset linear in V is absorbed by the refitted exponential slope.
linear_drift = fit_and_project("exponential", stress, Vu,
                               lambda v: v - 1.4 - 0.01 * v)[0]
assert abs(linear_drift) < 1e-8

# ---------------- tunnelling current at mid-window ----------------
barrier, mass_ox = 2.7, 0.42 * m0
field = W0 / t_ox


def wkb(height):
    return (4 * np.sqrt(2 * mass_ox) * (height * q) ** 1.5
            / (3 * hbar * q * field))


width_nm = barrier / field * 1e9
action = 2 * quad(lambda x: 1e-9 * np.sqrt(
    2 * mass_ox * q * max(barrier - field * x * 1e-9, 0)) / hbar,
    0, width_nm)[0]
assert abs(action / wkb(barrier) - 1) < 1e-5
current = (q**3 * field**2 * m0 / (16 * np.pi**2 * hbar * barrier * q
           * mass_ox) * np.exp(-wkb(barrier)))
supply = quad(lambda e: e * np.exp(wkb(barrier) - wkb(barrier + e)),
              0, 1.5)[0]
current_sum = (q**3 * m0 / (2 * np.pi**2 * hbar**3) * supply
               * np.exp(-wkb(barrier)))
# The closed form linearizes the exponent in energy: a few percent error.
assert abs(current / current_sum - 1) < 0.10
current_cm2 = current * 1e-4
fluence = current_cm2 * life0

# ---------------- trapped electrons, present only at stress -------------
sheet, depth = 5e15, 5e-9                         # 1/m^2, m from cathode
trap_shift = q * sheet * (t_ox - depth) / eps_ox
cathode_field, anode_field = np.linalg.solve(
    [[depth, t_ox - depth], [-1.0, 1.0]], [W0, q * sheet / eps_ox])
assert abs(cathode_field * t_ox - (W0 - trap_shift)) < 1e-8
trap_line = np.polyfit(
    stress, ln_life("exponential", stress - delta - trap_shift), 1)
trap_bias = ln_life("exponential", Wu) - np.polyval(trap_line, Vu)
assert abs(trap_bias + gamma * trap_shift) < 1e-8

# ---------------- temperature error and sampling scatter ----------------
activation, temperature_error = 0.8, 5.0          # eV, K
thermal = activation * q / const.k * (
    1 / temperature - 1 / (temperature + temperature_error))
shape, samples = 5.0, 20
scatter_point = np.pi / (np.sqrt(6 * samples) * shape)
scatter = {}
for name in laws:
    g = laws[name][0]
    s = (g(Vu) - g(V1)) / (g(V2) - g(V1))
    scatter[name] = scatter_point * np.hypot(1 - s, s)
rng = np.random.default_rng(7)
logs = np.log(rng.weibull(shape, (20000, 2, samples))).mean(axis=2)
projected = [np.polyval(np.polyfit(stress, pair, 1), Vu)
             for pair in logs[:3000]]
assert abs(np.std(projected) / scatter["exponential"] - 1) < 0.08
assert abs(np.std(logs[:, 0]) / scatter_point - 1) < 0.03

hidden_power = power_bias(Vmid, delta)
hidden_reciprocal = reciprocal_bias(Vmid, delta)
assert max(abs(hidden_power), abs(hidden_reciprocal)) < scatter_point

# ---------------- printed numbers ----------------
print(f"oxide thickness {t_ox*1e9:.0f} nm, temperature {temperature:.2f} K")
print(f"gate voltages: stress {V1:.0f}, {V2:.0f} V; use {Vu:.0f} V")
print(f"offset {delta:.1f} V; oxide V {W1:.1f}, {W2:.1f}, {Wu:.1f} V")
print(f"mid-window oxide voltage {W0:.1f} V, life {life0:.0f} s")
print(f"oxide field: mid-window {W0/t_ox*1e-8:.2f} MV/cm, "
      f"use {Wu/t_ox*1e-8:.2f} MV/cm")
print(f"gamma {gamma:.2f} 1/V, n {n:.2f}, G {G:.1f} V")
print(f"apparent n {n_apparent:.2f}, apparent G {G_apparent:.1f} V")
for name in laws:
    b = result[name][0] + 0.0
    print(f"{name}: log10(true life at use / s) "
          f"{ln_life(name, Wu)/np.log(10):.2f}")
    print(f"  bias, slope refitted {abs(b) if abs(b)<1e-8 else b:.3f}, "
          f"life factor {np.exp(b):.2f}")
    f = fixed[name]
    print(f"  bias, slope known {abs(f) if abs(f)<1e-8 else f:.3f}, "
          f"life factor {np.exp(f):.2f}")
    s7 = seven[name]
    print(f"  bias, seven voltages {abs(s7) if abs(s7)<1e-8 else s7:.3f}")
    print(f"  bias with computed varying offset {full[name]:.3f}")
    print(f"  sampling scatter of projected ln life {scatter[name]:.3f}")
print(f"use given as oxide voltage: exponential error {mixed_error:.2f}, "
      f"life factor {np.exp(mixed_error):.2f} too long")
print(f"mid-window ln deviation: power {hidden_power:.4f}, "
      f"reciprocal {hidden_reciprocal:.4f}")
print(f"scatter of mean ln life at one voltage {scatter_point:.3f} "
      f"(shape {shape:.0f}, {samples} samples)")
print(f"double exponential bias: refitted {abs(double_refit):.3f}, "
      f"known slope {double_fixed:.3f}")
print(f"work function {work_function:.1f} eV, affinity {affinity:.1f} eV")
print(f"SiC masses: normal {mass_z/m0:.2f}, in-plane {mass_plane/m0:.2f} "
      f"m_e; valleys {valleys}")
print(f"relative permittivity: oxide {eps_ox/eps0:.1f}, "
      f"SiC {eps_sic/eps0:.1f}")
print(f"subband constant: variational {subband_constant:.3f}, "
      f"Hartree {hartree_constant:.3f}")
print(f"computed offset: use {offset_use:.3f} V, "
      f"mid-window {offset_stress:.3f} V")
print(f"tunnel barrier {barrier:.1f} eV, oxide mass {mass_ox/m0:.2f} m_e")
print(f"tunnel exponent {wkb(barrier):.2f}, "
      f"current {current_cm2:.2e} A/cm2")
print(f"injected charge in mid-window life {fluence:.1f} C/cm2")
print(f"trapped sheet {sheet*1e-4:.1e} 1/cm2 at {depth*1e9:.0f} nm: "
      f"shift {trap_shift:.3f} V")
print(f"exponential bias from that sheet {trap_bias:.3f}, "
      f"life factor {np.exp(trap_bias):.2f}")
print(f"activation {activation:.1f} eV, error {temperature_error:.0f} K: "
      f"ln life change {thermal:.3f}")
print("OK")
```

Printed output:

```
oxide thickness 50 nm, temperature 423.15 K
gate voltages: stress 42, 48 V; use 20 V
offset 1.8 V; oxide V 40.2, 46.2, 18.2 V
mid-window oxide voltage 43.2 V, life 1000 s
oxide field: mid-window 8.64 MV/cm, use 3.64 MV/cm
gamma 0.80 1/V, n 34.56, G 1493.0 V
apparent n 36.00, apparent G 1620.6 V
exponential: log10(true life at use / s) 11.69
  bias, slope refitted 0.000, life factor 1.00
  bias, slope known 0.000, life factor 1.00
  bias, seven voltages 0.000
  bias with computed varying offset -0.027
  sampling scatter of projected ln life 0.340
power: log10(true life at use / s) 15.97
  bias, slope refitted 0.674, life factor 1.96
  bias, slope known 1.746, life factor 5.73
  bias, seven voltages 0.676
  bias with computed varying offset 0.496
  sampling scatter of projected ln life 0.493
reciprocal: log10(true life at use / s) 23.62
  bias, slope refitted 2.449, life factor 11.57
  bias, slope known 5.791, life factor 327.42
  bias, seven voltages 2.453
  bias with computed varying offset 1.881
  sampling scatter of projected ln life 0.755
use given as oxide voltage: exponential error 1.44, life factor 4.22 too long
mid-window ln deviation: power -0.0033, reciprocal -0.0067
scatter of mean ln life at one voltage 0.057 (shape 5, 20 samples)
double exponential bias: refitted 0.000, known slope 1.387
work function 5.1 eV, affinity 3.7 eV
SiC masses: normal 0.33, in-plane 0.42 m_e; valleys 3
relative permittivity: oxide 3.9, SiC 9.7
subband constant: variational 1.608, Hartree 1.584
computed offset: use 1.651 V, mid-window 1.904 V
tunnel barrier 2.7 eV, oxide mass 0.42 m_e
tunnel exponent 22.73, current 1.36e-02 A/cm2
injected charge in mid-window life 13.6 C/cm2
trapped sheet 5.0e+11 1/cm2 at 5 nm: shift 1.044 V
exponential bias from that sheet -0.835, life factor 0.43
activation 0.8 eV, error 5 K: ln life change 0.256
OK
```
